# Adiabatic transfer of light through the dark supermode of three waveguides: a program that tests the result

```python
"""Adiabatic transfer of light between the outer two of three waveguides.

Result under test: for -i da/dz = M a, with couplings k1 (guides 1-2) and
k2 (guides 2-3) and equal propagation constants, the supermode
(k2, 0, -k1)/Omega has no light in guide 2, Omega = sqrt(k1^2 + k2^2).
If k2 acts before k1 and both vary slowly, light goes from guide 1 to 3.
theta = arctan(k1/k2) is the mixing angle; for slow variation it is enough
that theta'/Omega starts small and has a small total variation.
The bright amplitude is q = s + i y, with s = a1 sin(theta) + a3 cos(theta)
and a2 = i y; its smooth part is i theta'/Omega.
Lengths inside the program are in micrometres, couplings in 1/micrometre.
The cross-section is treated by the effective-index method: a vertical TE
slab, then a lateral TM problem solved by finite volumes. For these strips
it makes the couplings too large by about half, so the printed device
figures describe this reduced problem and not real strips.
"""
import numpy as np
from scipy.constants import h as planck, c as light_speed, e as charge
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

N_SI, N_OX = 3.48, 1.444            # rough typical refractive indices
WIDTH, HEIGHT = 0.450, 0.220
GAP_MIN, RADIUS, SHIFT, LENGTH = 0.300, 150000.0, 200.0, 1200.0
WAVELENGTH = 1.550
LOSS_DB_CM = 2.0                    # rough typical propagation loss
CELL = 0.005
PAD = 300                           # cladding cells on each side


def slab_mode(n_core, n_clad, thickness, k, ratio):
    """Fundamental slab mode: propagation constant and cladding decay."""
    v = 0.5 * k * thickness * np.sqrt(n_core**2 - n_clad**2)

    def mismatch(u):
        return u*np.sin(u) - ratio*np.sqrt(max(v*v - u*u, 0.0))*np.cos(u)
    u = brentq(mismatch, 1e-9, min(v, np.pi/2), xtol=1e-14)
    beta = np.sqrt((k*n_core)**2 - (2*u/thickness)**2)
    return beta, np.sqrt(beta**2 - (k*n_clad)**2)


def strip_mode(wavelength, width=WIDTH):
    k = 2*np.pi/wavelength
    n_slab = slab_mode(N_SI, N_OX, HEIGHT, k, 1.0)[0]/k
    beta, decay = slab_mode(n_slab, N_OX, width, k, (n_slab/N_OX)**2)
    return n_slab, beta, decay


def permittivity(n_slab, gaps, present):
    """Lateral profile; gaps in micrometres, absent guides become cladding."""
    parts = [np.full(PAD, N_OX**2)]
    for j, there in enumerate(present):
        parts.append(np.full(round(WIDTH/CELL),
                             n_slab**2 if there else N_OX**2))
        if j < len(gaps):
            parts.append(np.full(round(gaps[j]/CELL), N_OX**2))
    parts.append(np.full(PAD, N_OX**2))
    return np.concatenate(parts)


def lateral_modes(eps, wavelength, count):
    """Highest TM modes; vectors are magnetic field / sqrt(eps)."""
    k = 2*np.pi/wavelength
    link = 2/(eps[1:] + eps[:-1])
    left = np.concatenate(([1/eps[0]], link))
    right = np.concatenate((link, [1/eps[-1]]))
    diagonal = eps*(k*k - (left + right)/CELL**2)
    off = np.sqrt(eps[1:]*eps[:-1])*link/CELL**2
    n = len(eps)
    val, vec = eigh_tridiagonal(diagonal, off, select='i',
                                select_range=(n - count, n - 1))
    order = np.argsort(val)[::-1]
    return np.sqrt(val[order]), vec[:, order]


def pair_coupling(gap, wavelength):
    """Half the splitting of the two supermodes of two guides."""
    eps = permittivity(strip_mode(wavelength)[0], [gap], [1, 1])
    b = lateral_modes(eps, wavelength, 2)[0]
    return 0.5*(b[0] - b[1])


def effective_matrix(gap1, gap2):
    """3x3 matrix in orthogonalized single-guide modes, minus single beta."""
    n_slab = strip_mode(WAVELENGTH)[0]
    eps3 = permittivity(n_slab, [gap1, gap2], [1, 1, 1])
    b3, v3 = lateral_modes(eps3, WAVELENGTH, 3)
    single = []
    for j in range(3):
        eps1 = permittivity(n_slab, [gap1, gap2], np.eye(3)[j])
        b1, v1 = lateral_modes(eps1, WAVELENGTH, 1)
        field = v1[:, 0]*np.sqrt(eps1)
        field = field*np.sign(field.sum())/np.sqrt(eps3)
        single.append(field/np.linalg.norm(field))
    left, _, right = np.linalg.svd(np.array(single) @ v3)
    u = left @ right
    return u @ np.diag(b3 - b1[0]) @ u.T


def matrices(k1, k2, shifts=(0, 0, 0), k13=0.0):
    m = np.zeros((len(k1), 3, 3))
    m[:, 0, 1] = m[:, 1, 0] = k1
    m[:, 1, 2] = m[:, 2, 1] = k2
    m[:, 0, 2] = m[:, 2, 0] = k13
    for j in range(3):
        m[:, j, j] = shifts[j]
    return m


def propagate(m, dz):
    """Amplitudes at all step edges for light launched in guide 1."""
    val, vec = np.linalg.eigh(m)
    steps = np.einsum('nij,nj,nkj->nik', vec, np.exp(1j*val*dz), vec)
    a = np.zeros((len(m) + 1, 3), complex)
    a[0, 0] = 1
    for n, step in enumerate(steps):
        a[n + 1] = step @ a[n]
    return a


def arc_couplings(k_max, decay, stretch=1):
    """Midpoints, k1 (late), k2 (early) and step for the curved device."""
    n = 1200*stretch
    edges = np.linspace(-LENGTH/2, LENGTH/2, n + 1)*stretch
    z = 0.5*(edges[1:] + edges[:-1])
    w2 = 2*RADIUS/decay
    k1 = k_max*np.exp(-(z/stretch - SHIFT/2)**2/w2)
    k2 = k_max*np.exp(-(z/stretch + SHIFT/2)**2/w2)
    return z, k1, k2, edges[1] - edges[0]


def first_order_bright(z, k1, k2, dz, w2, stretch=1):
    """Mixing angle and first-order bright amplitude q at step edges."""
    edges = np.append(z - dz/2, z[-1] + dz/2)/stretch
    theta = np.arctan(np.exp(2*SHIFT*edges/w2))
    omega = np.hypot(k1, k2)
    phase = np.concatenate(([0.0], np.cumsum(omega*dz)))
    phase_mid = phase[:-1] + 0.5*omega*dz
    drive = np.cumsum(np.diff(theta)*np.exp(-1j*phase_mid))
    total = np.sin(theta[0]) + np.concatenate(([0.0], drive))
    return theta, np.exp(1j*phase)*total


def smooth_mean(z, values, half_width):
    """Mean under a cos^2 weight, which averages out fast oscillation."""
    inside = abs(z) < half_width
    weight = np.cos(0.5*np.pi*z[inside]/half_width)**2
    return np.sum(weight*values[inside])/np.sum(weight)


def output(a):
    return abs(a[-1, 2])**2


# Supermodes by diagonalization, including a detuned middle guide
rng = np.random.default_rng(4)
for k1, k2, detuning in rng.uniform(0.2, 2.0, (20, 3)):
    omega = np.hypot(k1, k2)
    dark = np.array([k2, 0, -k1])/omega
    one = np.ones(1)
    val, vec = np.linalg.eigh(matrices(k1*one, k2*one)[0])
    assert np.allclose(val, [-omega, 0, omega], atol=1e-12)
    assert abs(abs(vec[:, 1] @ dark) - 1) < 1e-12
    bright = np.array([k1/omega, 1, k2/omega])/np.sqrt(2)
    assert abs(abs(vec[:, 2] @ bright) - 1) < 1e-12
    val, vec = np.linalg.eigh(matrices(k1*one, k2*one, (0, detuning, 0))[0])
    assert abs(val[1]) < 1e-12 and abs(abs(vec[:, 1] @ dark) - 1) < 1e-12
    delta = 0.03*omega
    vec = np.linalg.eigh(matrices(k1*one, k2*one, (0, 0, delta))[0])[1]
    predicted = delta*k1*k2/omega**3
    assert abs(abs(vec[1, 1])/predicted - 1) < 0.02

# Exactly solvable sine-cosine couplings on unit length
steps = 4000
zs = (np.arange(steps) + 0.5)/steps
alpha = np.pi/2
omega_full = alpha*np.sqrt(15)
solvable = []
for omega in (3.0, omega_full, 9.0, 20.0):
    a = propagate(matrices(omega*np.sin(alpha*zs), omega*np.cos(alpha*zs)),
                  1/steps)
    w_rot = np.hypot(omega, alpha)
    formula = (1 - (alpha/w_rot)**2*(1 - np.cos(w_rot)))**2
    bound = (1 - 2*(alpha/w_rot)**2)**2
    assert abs(output(a) - formula) < 1e-5
    assert output(a) > bound - 1e-5
    peak = 4*(alpha*omega)**2/w_rot**4
    assert abs(np.max(abs(a[:, 1])**2) - peak) < 1e-4
    solvable.append((omega, output(a), bound, peak))
assert abs(solvable[1][1] - 1) < 1e-5

# Uniform three-guide coupler
a = propagate(matrices(np.ones(100), np.ones(100)), 0.017)
assert abs(output(a) - np.sin(1.7/np.sqrt(2))**4) < 1e-10

# Cross-section: numerical modes against the analytic dispersion relation
n_slab, beta, decay = strip_mode(WAVELENGTH)
k0 = 2*np.pi/WAVELENGTH
numerical = lateral_modes(permittivity(n_slab, [], [1]), WAVELENGTH, 1)[0][0]
assert abs(numerical - beta)/k0 < 1e-3
k_max = pair_coupling(GAP_MIN, WAVELENGTH)
k_far = pair_coupling(GAP_MIN + 0.1, WAVELENGTH)
assert abs(k_max/k_far/np.exp(0.1*decay) - 1) < 0.04

# Three guides in the lateral index profile: splitting, and the dark
# supermode for unequal gaps
eps = permittivity(n_slab, [GAP_MIN, GAP_MIN], [1, 1, 1])
b3 = lateral_modes(eps, WAVELENGTH, 3)[0]
assert abs((b3[0] - b3[2])/(2*np.sqrt(2)*k_max) - 1) < 0.03
eps = permittivity(n_slab, [GAP_MIN, GAP_MIN + 0.1], [1, 1, 1])
v = lateral_modes(eps, WAVELENGTH, 3)[1][:, 1]
core = round(WIDTH/CELL)
start2 = PAD + core + round(GAP_MIN/CELL)
start3 = start2 + core + round((GAP_MIN + 0.1)/CELL)
field_ratio = v[PAD + core//2]/v[start3 + core//2]
middle_fraction = np.sum(v[start2:start2 + core]**2)/np.sum(v**2)
assert abs(field_ratio/(-k_far/k_max) - 1) < 0.05
assert middle_fraction < 0.01

# Curved device in the counterintuitive order
z, k1, k2, dz = arc_couplings(k_max, decay)
w2 = 2*RADIUS/decay
w = np.sqrt(w2)
a = propagate(matrices(k1, k2), dz)
power = abs(a)**2
p3 = output(a)
assert p3 > 0.99 and a[-1, 2].real < -0.99
a_mid = 0.5*(a[1:] + a[:-1])
through_middle = np.sum(-2*k2*np.imag(np.conj(a_mid[:, 2])*a_mid[:, 1]))*dz
assert abs(through_middle - p3) < 2e-3
rate = np.gradient(np.arctan2(k1, k2), z)/np.hypot(k1, k2)
rate_centre = SHIFT*np.exp(SHIFT**2/(4*w2))/(np.sqrt(2)*k_max*w2)
assert abs(rate[len(z)//2]/rate_centre - 1) < 2e-3
mean_middle = smooth_mean(z, a_mid[:, 1].imag, w/2)
mean_predicted = smooth_mean(z, rate, w/2)
theta, q = first_order_bright(z, k1, k2, dz, w2)
loss_first = ((np.cos(theta[-1]) + q[-1].real*np.sin(theta[-1]))**2
              + q[-1].imag**2)

# Four times longer device: bright amplitude everywhere, its smooth part
# near the centre, and the reversed order
z4, k14, k24, dz4 = arc_couplings(k_max, decay, 4)
a4 = propagate(matrices(k14, k24), dz4)
theta4, q4 = first_order_bright(z4, k14, k24, dz4, w2, 4)
bright4 = (a4[:, 0].real*np.sin(theta4) + a4[:, 2].real*np.cos(theta4)
           + 1j*a4[:, 1].imag)
bright_error = np.max(abs(bright4 - q4))/np.max(abs(bright4))
assert bright_error < 0.05
omega4 = np.hypot(k14, k24)
rate4 = np.gradient(np.arctan2(k14, k24), z4)/omega4
mid4 = 0.5*(a4[1:, 1] + a4[:-1, 1]).imag
smooth_ratio = smooth_mean(z4, mid4, 2*w)/smooth_mean(z4, rate4, 2*w)
assert abs(smooth_ratio - 1) < 0.05
reversed4 = output(propagate(matrices(k24, k14), dz4))
assert abs(reversed4 - np.cos(np.sum(omega4)*dz4)**2) < 0.05

# Wavelength scan of the same geometry
uniform_length = np.pi/(np.sqrt(2)*k_max)
scan = []
for wavelength in np.linspace(1.5, 1.6, 21):
    decay_w = strip_mode(wavelength)[2]
    k_w = pair_coupling(GAP_MIN, wavelength)
    _, c1, c2, step = arc_couplings(k_w, decay_w)
    scan.append((k_w, output(propagate(matrices(c1, c2), step)),
                 output(propagate(matrices(c2, c1), step)),
                 np.sin(k_w*uniform_length/np.sqrt(2))**4))
scan = np.array(scan)
assert scan[:, 1].min() > scan[:, 3].min()
assert np.ptp(scan[:, 2]) > 0.5

# Effects left out of the ideal model
sample = np.linspace(-LENGTH/2, LENGTH/2, 61)
extra = []
for zz in sample:
    gaps = [GAP_MIN + (zz - sign*SHIFT/2)**2/(2*RADIUS) for sign in (1, -1)]
    m = effective_matrix(*[CELL*round(g/CELL) for g in gaps])
    extra.append((m[0, 0], m[1, 1], m[2, 2], m[0, 2]))
extra = np.array(extra)
terms = [np.interp(z, sample, extra[:, j]) for j in range(4)]
tilt1 = 0.5*beta*((z - SHIFT/2)/RADIUS)**2
tilt3 = 0.5*beta*((z + SHIFT/2)/RADIUS)**2
p3_extra = output(propagate(matrices(
    k1, k2, (terms[0] + tilt1, terms[1], terms[2] + tilt3), terms[3]), dz))
assert abs(p3_extra - p3) < 0.02
width_shift = strip_mode(WAVELENGTH, WIDTH + 0.001)[1] - beta
a_outer = propagate(matrices(k1, k2, (0, 0, width_shift)), dz)
a_inner = propagate(matrices(k1, k2, (0, width_shift, 0)), dz)
p3_weak = output(propagate(matrices(0.7*k1, 0.7*k2), dz))
p3_strong = output(propagate(matrices(1.3*k1, 1.3*k2), dz))

energy = planck*light_speed/(WAVELENGTH*1e-6)/charge
print(f"wavelength {WAVELENGTH*1e3:.0f} nm; photon energy {energy:.4f} eV")
print(f"indices (rough): silicon {N_SI}, silica {N_OX}")
print(f"strip width {WIDTH*1e3:.0f} nm, height {HEIGHT*1e3:.0f} nm")
print(f"vertical slab index {n_slab:.4f}; strip index {beta/k0:.4f}")
print(f"cladding decay constant gamma {decay*1e-3:.5f} 1/nm")
print(f"closest gap {GAP_MIN*1e3:.0f} nm; coupling there {k_max*1e3:.2f} 1/mm")
print(f"coupling at gap {GAP_MIN*1e3+100:.0f} nm: {k_far*1e3:.2f} 1/mm")
print(f"three equal gaps: outer splitting {(b3[0]-b3[2])*1e3:.2f} 1/mm,"
      f" 2 sqrt2 kappa {2*np.sqrt(2)*k_max*1e3:.2f} 1/mm")
print("dark supermode of the index profile, gaps 300 and 400 nm:")
print(f"  field ratio guide 1/guide 3 {field_ratio:.4f};"
      f" -k2/k1 {-k_far/k_max:.4f}")
print(f"  power fraction in middle core {middle_fraction:.2e}")
print(f"arc radius {RADIUS/1e3:.0f} mm; shift {SHIFT:.0f} um;"
      f" length {LENGTH:.0f} um")
print(f"Gaussian coupling width w {w:.1f} um")
print(f"theta'/Omega at centre {rate_centre:.4f};"
      f" squared {rate_centre**2:.5f}")
print(f"theta'/Omega at device end {rate[-1]:.4f}")
print("z(um)  k1(1/mm)  k2(1/mm)  P1  P2  P3")
for position in (-600, -300, -200, -100, 0, 100, 200, 300, 600):
    c1 = k_max*np.exp(-(position - SHIFT/2)**2/w2)*1e3
    c2 = k_max*np.exp(-(position + SHIFT/2)**2/w2)*1e3
    p = power[position + 600]
    print(f"{position:5d} {c1:9.4f} {c2:9.4f}"
          f" {p[0]:8.5f} {p[1]:8.5f} {p[2]:8.5f}")
print(f"output: P3 {p3:.6f}; amplitude real part {a[-1, 2].real:.5f}")
print(f"power missing from guide 3: {1 - p3:.2e};"
      f" first-order integral {loss_first:.2e}")
print(f"power carried through guide 2 into guide 3: {through_middle:.5f}")
print(f"peak power in guide 2: {power[:, 1].max():.5f}")
print(f"smoothed guide-2 amplitude near centre: {mean_middle:.5f};"
      f" smoothed theta'/Omega {mean_predicted:.5f}")
print(f"4x longer device: ratio of these two {smooth_ratio:.4f};"
      f" bright-amplitude error/peak {bright_error:.4f}")
print("sine-cosine device: Omega L, P3, lower bound, peak P2")
for row in solvable:
    print("  " + "  ".join(f"{x:.5f}" for x in row))
print("scan 1500 to 1600 nm:")
print(f"  coupling {scan[0, 0]*1e3:.2f} to {scan[-1, 0]*1e3:.2f} 1/mm")
print(f"  counterintuitive order: lowest P3 {scan[:, 1].min():.5f}")
print(f"  reversed order: P3 from {scan[:, 2].min():.4f}"
      f" to {scan[:, 2].max():.4f}")
print(f"  uniform coupler, {uniform_length:.1f} um long:"
      f" lowest P3 {scan[:, 3].min():.4f}")
print("neglected effects, at 1550 nm:")
mid = extra[30]*1e3
print(f"  centre (gaps rounded to mesh): outer self-shift {mid[0]:.3f}, middle {mid[1]:.3f},"
      f" 1-3 coupling {mid[3]:.3f} 1/mm")
print(f"  P3 with these and arc tilt {p3_extra:.6f}")
print(f"  1 nm wider guide: beta shift {width_shift*1e3:.2f} 1/mm")
print(f"  guide 3 wider: P3 {output(a_outer):.5f},"
      f" P2 at centre {abs(a_outer[600, 1])**2:.5f}")
print(f"  guide 2 wider: P3 {output(a_inner):.5f},"
      f" P2 at centre {abs(a_inner[600, 1])**2:.5f}")
print(f"  couplings x0.7: P3 {p3_weak:.5f}; x1.3: P3 {p3_strong:.5f}")
print(f"  loss at {LOSS_DB_CM:.0f} dB/cm (rough):"
      f" {LOSS_DB_CM*LENGTH*1e-4:.2f} dB")
print("no test failed")
```

It prints:

```
wavelength 1550 nm; photon energy 0.7999 eV
indices (rough): silicon 3.48, silica 1.444
strip width 450 nm, height 220 nm
vertical slab index 2.8517; strip index 2.4210
cladding decay constant gamma 0.00788 1/nm
closest gap 300 nm; coupling there 40.79 1/mm
coupling at gap 400 nm: 18.53 1/mm
three equal gaps: outer splitting 115.20 1/mm, 2 sqrt2 kappa 115.38 1/mm
dark supermode of the index profile, gaps 300 and 400 nm:
  field ratio guide 1/guide 3 -0.4541; -k2/k1 -0.4543
  power fraction in middle core 6.78e-04
arc radius 150 mm; shift 200 um; length 1200 um
Gaussian coupling width w 195.2 um
theta'/Omega at centre 0.1184; squared 0.01401
theta'/Omega at device end 0.3339
z(um)  k1(1/mm)  k2(1/mm)  P1  P2  P3
 -600    0.0001    0.0575  1.00000  0.00000  0.00000
 -300    0.6110   14.2705  0.99935  0.00056  0.00010
 -200    3.8394   31.3722  0.97853  0.00428  0.01719
 -100   14.2705   40.7924  0.91220  0.00406  0.08374
    0   31.3722   31.3722  0.48024  0.01015  0.50961
  100   40.7924   14.2705  0.08772  0.00849  0.90379
  200   31.3722    3.8394  0.02067  0.00150  0.97783
  300   14.2705    0.6110  0.00048  0.00255  0.99698
  600    0.0575    0.0001  0.00029  0.00058  0.99913
output: P3 0.999128; amplitude real part -0.99956
power missing from guide 3: 8.72e-04; first-order integral 9.44e-04
power carried through guide 2 into guide 3: 0.99897
peak power in guide 2: 0.01803
smoothed guide-2 amplitude near centre: 0.11077; smoothed theta'/Omega 0.11118
4x longer device: ratio of these two 1.0031; bright-amplitude error/peak 0.0050
sine-cosine device: Omega L, P3, lower bound, peak P2
  3.00000  0.33187  0.32452  0.67548
  6.08367  1.00000  0.76562  0.23437
  9.00000  0.88755  0.88525  0.11475
  20.00000  0.99206  0.97563  0.02437
scan 1500 to 1600 nm:
  coupling 31.96 to 51.33 1/mm
  counterintuitive order: lowest P3 0.99614
  reversed order: P3 from 0.0054 to 0.9982
  uniform coupler, 54.5 um long: lowest P3 0.7128
neglected effects, at 1550 nm:
  centre (gaps rounded to mesh): outer self-shift 1.135, middle 2.266, 1-3 coupling -0.908 1/mm
  P3 with these and arc tilt 0.998745
  1 nm wider guide: beta shift 6.89 1/mm
  guide 3 wider: P3 0.99559, P2 at centre 0.02307
  guide 2 wider: P3 0.99650, P2 at centre 0.01523
  couplings x0.7: P3 0.99020; x1.3: P3 0.99987
  loss at 2 dB/cm (rough): 0.24 dB
no test failed
```
